Why InGaAs grows indium-rich beside a wide mask

**Q:** I grow InGaAs by metal-organic epitaxy on a wafer carrying a dielectric stripe. Nothing grows on the stripe, and the crystal beside it comes out indium-rich. The mask blocks both metals equally, so why does the composition change?

**A:** The mask does treat them equally, but the open crystal does not. It draws indium out of the adjacent gas more strongly, relative to how fast diffusion can replace it. Over the mask this selective drain is missing, so the In/Ga ratio in the gas recovers towards that of the supply. The crystal at the mask edge grows from this recovered gas.

To make that quantitative, take a long stripe of width W = 2a on a wide growing plane z = 0, with x measured across it from its centre. Above lies a stagnant gas layer of thickness H. Each metal species is dilute, has diffusivity D, and is incorporated irreversibly with velocity k. The mask stays clean, and migration on the surface is neglected. With c the concentration divided by its value at the top of the layer, and λ = D/k,

∇²c = 0, c = 1 at z = H,

c_z = c/λ on open crystal, c_z = 0 on the mask.

Subscript z means ∂/∂z. The second line equates the diffusive flux Dc_z to the consumption kc. On a wafer without a mask c = (z+λ)/(H+λ), whose slope is 1/(H+λ). The growth rate relative to that wafer is therefore

g = (H+λ)c/λ.

Only λ and H enter, so a difference in D alone does nothing if k differs in the same proportion. If the field, meaning crystal far from the mask, has indium fraction X₀, the local fraction is

X = X₀g_In/[X₀g_In + (1−X₀)g_Ga].

**Q:** Can you show the selective drain in the equations?

**A:** Write c_In = r c_Ga, so that r is the vapour ratio relative to the supply. Since both concentrations are harmonic,

0 = ∇²(r c_Ga) = c_Ga∇²r + 2∇c_Ga·∇r.

Multiplying by c_Ga gives ∇·(c_Ga²∇r) = 0. The boundary conditions follow from r_z = (c_In)_z/c_Ga − c_In(c_Ga)_z/c_Ga²:

r = 1 at the top, r_z = 0 on the mask,

r_z = βr on open crystal, β = 1/λ_In − 1/λ_Ga > 0.

So r behaves like a diffusing quantity that open crystal consumes and the mask does not. By the maximum principle its lowest values belong to open crystal, not to the mask or the gas.

Near the edge, let ξ = x − a be the distance into open crystal. A boundary sink of strength q draws its flux through a half circle, πρ r_ρ = q, so it contributes (q/π)ln ρ to r. Locally c_Ga is nearly constant and q = βr per unit length. Sinks from 0 to some fixed length ℓ then give

dr/dξ ≈ (βr/π)∫₀^ℓ dξ′/(ξ−ξ′) = (βr/π)[ln ξ − ln(ℓ−ξ)],

taken as a principal value. Hence

d ln r/dξ ≈ (β/π)ln ξ + constant.

This tends to −∞ at the edge: In/Ga falls as one leaves the mask. Averaged from the edge to a distance d, the slope is (β/π)(ln d − 1) plus the constant, so it changes by (β/π)ln 10 per decade of d. For λ_In = 20 µm and λ_Ga = 120 µm, β = 1/20 − 1/120 = 0.0417 per µm and the predicted change is 0.03054 per µm. A numerical solution between d = 0.003 and 0.03 µm gives 0.03045. These tiny distances test the mathematics of the model, not a real surface.

**Q:** That says the edge is richer than its neighbourhood. Is it richer than the unmasked field?

**A:** That needs the growth rates themselves. Define

s = (H+λ)(c−1) + H − z.

It is harmonic and vanishes at the top. Its slope is s_z = (H+λ)c_z − 1, which is −1 on the mask. On open crystal, at z = 0,

s = (H+λ)c − λ = λ(g−1), s_z = (H+λ)c/λ − 1 = g − 1 = s/λ.

Since −s_z is an upward flux, the mask acts as a source of unit strength: it releases the molecules that bare crystal would have consumed. They wander until open crystal takes them, giving the excess g − 1, or until they escape upward. A smaller λ means less wandering before incorporation; at equal D, for example, fewer surface visits are needed. Indium therefore tends to land nearer the mask.

The total excess follows from Green's identity for s and v = z + λ, for which v_z = 1. At the top s = 0 and v = H+λ. On open crystal vs_z − sv_z = λ(s/λ) − s = 0, and on the mask it is −λ − s. The outward normal at the bottom is −z, so

(H+λ)∫_top s_z dx + ∫_mask (λ+s)dx = 0.

On the mask (λ+s)/(H+λ) = c, so the escaping flux −∫_top s_z dx equals ∫_mask c dx. The released flux is W, and the rest is captured:

∫_open (g−1)dx = W − ∫_mask c dx = ∫_mask (1−c)dx.

Here c increases with λ. To see this, compare λ₂ > λ₁ and let w = c₂ − c₁. On open crystal w_z = w/λ₂ − c₁(1/λ₁ − 1/λ₂). A negative minimum of w would have to lie there, with w_z ≥ 0, yet the right side would be negative. So w cannot be negative, and indium, with smaller λ, has the larger total excess. Some open crystal must therefore be richer than the field.

**Q:** And is that place the mask edge?

**A:** For λ ≪ W ≪ H it can be shown. Away from the edge set s = 0 on open crystal. With ζ = x + iz, the solution is

s = Im√(ζ²−a²) − z.

The z-derivative of the first term is Re[ζ/√(ζ²−a²)], which is zero on the mask, as required, and on open crystal gives

g = |x|/√(x²−a²) ≈ √(a/2ξ) for ξ ≪ a.

This divergence is cut off at ξ of order λ. To find the edge value, measure lengths there in λ, with ξ = λY and z = λZ, and continue g into the gas as u = (H+λ)c/λ. Then u_Z = u for Y > 0 and u_Z = 0 for Y < 0. Far out, u → B/√Y with B = √(a/2λ) = ½√(W/λ).

Let u₀ be the edge value, and let P₊ and P₋ be the transforms ∫u_Y e^{ikY}dY over Y > 0 and Y < 0. They are analytic in the upper and lower half planes of k. Because u_Z jumps by u₀ at the edge, ∂u_Z/∂Y contains u₀δ(Y). Fields decaying upward as e^{−|k|Z} therefore obey

−|k|(P₊+P₋) = P₊ + u₀.

With Q₊ = P₊ + u₀ this becomes

K Q₊ = u₀ − P₋, K = (1+|k|)/|k|.

Split K = K₊K₋, with factors analytic and free of zeros in their half planes, K₋(k) = K₊(−k), and both tending to 1 at large |k|. Then K₊Q₊ = (u₀−P₋)/K₋ is analytic everywhere. It tends to u₀ at large |k|, because P₊ and P₋ vanish there, so it equals u₀ throughout. At small k, K ≈ 1/|k| gives K₊ ≈ (−ik)^(−1/2). Integration by parts gives Q₊ = −ik∫₀^∞ u e^{ikY}dY ≈ B√π(−ik)^(1/2). The product is B√π, so

g_edge = u₀ = √π B = ½√(πW/λ).

The edge In/Ga ratio is thus raised by √(λ_Ga/λ_In) in this limit. For W = 100 µm and H = 10⁵ µm, the numerical edge value differs from the formula by 2.1% of the formula at λ = W/100 and by 0.3% at W/1000.

**Q:** My mask is not that wide compared with λ_Ga. What then?

**A:** One solves for h = g − 1. A unit line source on the surface, with the top held at zero, produces at the surface

G(x) = −(1/π)ln tanh(π|x|/4H).

Replacing |x| by ζ inside the modulus of tanh gives the field in the gas. It has the required logarithm at the source, no normal slope elsewhere at z = 0, and modulus 1, hence zero field, at z = H. Adding the mask's sources and subtracting the crystal's sinks gives, on open crystal,

λh(x) + ∫_open G(x−x′)h(x′)dx′ = ∫_mask G(x−x′)dx′.

Take W = 100 µm, H = 5 mm, λ_In = 20 µm, λ_Ga = 120 µm and X₀ = 0.53. The edge values are g_In = 2.432 and g_Ga = 1.450, so In/Ga is raised by 1.68 and

X = 0.53 × 2.432/(0.53 × 2.432 + 0.47 × 1.450) = 0.654.

A direct finite-volume solution for c agrees within 0.42% of g − 1 at 2, 20, 100 and 500 µm from the edge. The wide-mask formula would give 1.98 for indium and 0.81 for gallium. The latter is below 1, which shows that gallium is outside its regime.

With λ and H fixed, masks of 10, 30, 100 and 300 µm give edge fractions of 0.5775, 0.611, 0.654 and 0.688. I have no general proof that the edge value of g falls with λ for every geometry. It did fall at each step of a seven-point scan from λ = 1 to 1000 µm, for W = 10, 100 and 1000 µm at H = 5 mm, and for W = 100 µm at H = 50 µm.

**Q:** Does the enrichment simply fade out with distance?

**A:** No. In this example it changes sign 77 µm from the edge. The crystal is then slightly indium-poor, with a minimum fraction of 0.5245 at about 165 µm, against 0.53 in the field. The budget explains this. Open crystal captures 98.5% of the released indium and 96.2% of the gallium, so the totals are nearly equal. Half of the captured indium lands within 42 µm, but half of the gallium only within 123 µm. The gallium excess is spread more widely, and farther out it is the larger of the two.

At distances beyond H the slowest decaying solution is e^(−κx) sin κ(H−z). The condition at open crystal, −κ cos κH = (1/λ)sin κH, gives

tan κH = −κλ, π/2 < κH < π.

Writing this as λ/H = −tan(κH)/(κH) shows that κH rises towards π as λ falls. Here κH is 3.129 for indium and 3.068 for gallium, so the gallium excess, already the larger one there, also decays slightly more slowly. This concerns an isolated stripe; in a dense pattern the excesses of neighbouring masks overlap.

**Q:** How far should I trust these numbers for a real reactor?

**A:** The inputs are rough typical values for growth near the InP lattice match, at 900 K and 150 Torr in hydrogen; λ depends on pressure, precursor and temperature. Close to the edge, the diffusion model itself becomes doubtful. A hard-sphere estimate with a 0.45 nm collision diameter gives D = 8.9 cm²/s. The distance over which a heavy indium species (mass taken as 130 u) keeps its direction, 3D/v with v its mean thermal speed, is then about 7 µm. That is not small beside λ_In, so diffusion theory is unreliable within several micrometres of the edge. The calculated fraction falls from 0.654 at the edge to 0.634 at 2 µm and 0.596 at 10 µm, which indicates how much is at stake. Surface migration over 2 µm would matter at the level of the first drop, about 0.02.

The rough values of λ matter even more. With the other inputs fixed, halving or doubling λ_In gives an edge fraction of about 0.71 or 0.60, and halving or doubling λ_Ga gives about 0.62 or 0.68. A measured growth-rate profile beside a mask is therefore needed to fix λ before the composition is predicted.

The gas layer matters much less at the edge. Halving or doubling H moves the edge fraction by no more than about 0.0001. A gas temperature gradient of 40 K/mm, with a thermal diffusion factor of 0 or 1, moves it by less than 0.00001 when λ and the field composition are held fixed, because the two edge growth rates shift almost equally (each by about 0.06% for a factor of 0). For flow across the stripe with a shear rate of 100 per second, the ratio of flow to diffusion is 0.001 over the mask width but 2.8 over H. With H fixed, the edge fraction is unchanged at four digits. The weak indium-poor tail is skewed slightly downstream, by about 0.0001 in the fraction at 1 mm from the edge.

Finally, linear interpolation between the GaAs and InAs lattice constants gives an edge mismatch to InP of about 0.8%. A thick enough film may relax, and strain may alter incorporation; this model contains neither. The numerical output lists the growth rates and composition at six distances from the edge.

Calculated quantities

```
Mask width W = 100 um; gas layer H = 5000 um
D/k: indium 20 um, gallium 120 um
Field In fraction 0.53; 900 K; 150 Torr
beta = 0.04167 per um
Edge growth enhancement: In 2.432, Ga 1.450
Edge In/Ga relative to field = 1.677
Vapour In/Ga at mask centre relative to field = 2.439
Edge In fraction = 0.6542
At 2 um: g_In 2.1753, g_Ga 1.4160, In fraction 0.6340
At 10 um: g_In 1.7544, g_Ga 1.3431, In fraction 0.5956
At 50 um: g_In 1.2371, g_Ga 1.1921, In fraction 0.5392
At 100 um: g_In 1.1035, g_Ga 1.1184, In fraction 0.5267
At 200 um: g_In 1.0370, g_Ga 1.0594, In fraction 0.5247
At 1000 um: g_In 1.0020, g_Ga 1.0051, In fraction 0.5293
Composition equals field value at 77 um from edge
Lowest In fraction 0.5245 at 165 um from edge
Released flux captured: In 0.9854, Ga 0.9621
Median capture distance: In 42 um, Ga 123 um
Captured with H = 100 um: In 0.460, Ga 0.219
Far decay kappa*H: In 3.1291, Ga 3.0681
Largest gap of the two methods in g-1 = 0.42 %
Edge log-slope change per decade: computed 0.03045, formula 0.03054 per um
Wide-limit edge formula error: 2.09 % at D/k = W/100, 0.29 % at W/1000
Wide-limit formula used for In here: 1.982
Wide-limit formula used for Ga here: 0.809
W = 10 um: edge g_In 1.317, g_Ga 1.087, In fraction 0.5775
W = 30 um: edge g_In 1.665, g_Ga 1.194, In fraction 0.6112
W = 300 um: edge g_In 3.768, g_Ga 1.925, In fraction 0.6882
Edge In fraction with H = 2500 um: 0.6542
Edge In fraction with H = 10000 um: 0.6541
Gas temperature gradient (rough) = 40 K/mm
Edge In fraction shift, thermal diffusion factor 0: -0.00000
Edge In fraction shift, thermal diffusion factor 1: +0.00000
Hard-sphere D (diameter 0.45 nm) = 8.9 cm2/s
Indium reaction velocity = 4456 cm/s
Implied indium sticking probability = 0.38
Persistence length 3D/v of indium species = 7.0 um
Peclet number at shear 100 1/s: over W 0.0011, over H 2.81
Lattice constants: GaAs 0.5653, InAs 0.6058, InP 0.5869 nm
Edge lattice mismatch to InP = 0.83 %
```
